# Band-edge shifts for a defect level fixed on an absolute scale

**Conventions.** The charge $q$ counts elementary charges, so a defect that has lost one electron has $q=+1$. Band energies are electron energies. $E_V$ and $E_C$ are the valence-band maximum (VBM) and the conduction-band minimum (CBM), and the Fermi level $E_F$ is measured from the VBM of the theory in use. $E(q)$ is the total energy of the relaxed defect cell, with finite-size corrections included. A prime on an energy marks the corrected theory, and $\Delta$ means corrected minus original. A prime on a charge, as in $q'$, marks a second charge state.

## Problem 1: From formation energies to a level

**Task.** Find the Fermi level at which charge states $q$ and $q'\neq q$ of one defect have equal formation energies. Which state is lower on either side?

**Solution.** Let $n_i$ be the number of atoms of element $i$ added to the bulk cell (negative if removed), with chemical potential $\mu_i$. Collect everything except the electron reservoir in

$$D_q = E(q)-E_\text{bulk}-\sum_i n_i\mu_i .$$

A defect of charge $q$ has given $q$ electrons to a reservoir at energy $E_V+E_F$, so

$$E_f(q;E_F)=D_q+q\,(E_V+E_F).$$

This is a straight line in $E_F$ with slope $q$. Setting two lines equal gives $D_q-D_{q'}=(q'-q)(E_V+E_F)$. The bulk and chemical-potential terms cancel in the difference, so the crossing lies at

$$\varepsilon(q/q')=A(q/q')-E_V,\qquad A(q/q')=\frac{E(q)-E(q')}{q'-q}.$$

$A$ is the level on the scale of the total-energy calculation, and $\varepsilon$ is its height above the VBM. Inserting $\varepsilon$ back gives

$$E_f(q;E_F)-E_f(q';E_F)=(q-q')(E_F-\varepsilon).$$

The more positive state is therefore lower for $E_F<\varepsilon$, and the more negative state is lower for $E_F>\varepsilon$.

## Problem 2: Put both theories on one scale

**Task.** Add a constant $C$ to the potential energy of every electron. Show that $\varepsilon$ does not change, and use this to define a VBM shift between two theories.

**Solution.** Let the nuclei of the defect cell carry total charge $N_0$. The cell then holds $N_0-q$ electrons, whose energy rises by $(N_0-q)C$. The nuclei have the opposite sign of charge and contribute $-N_0C$. Together,

$$E(q)\to E(q)-qC,\qquad E_V\to E_V+C .$$

The neutral bulk cell and the neutral atoms of the reservoirs do not change, so $D_q\to D_q-qC$. The level on the calculation's scale becomes

$$A\to A+\frac{-qC+q'C}{q'-q}=A+C .$$

$A$ and $E_V$ move together, so $\varepsilon$ stays put. The formation energy also stays put, because $-qC$ cancels $+qC$.

A comparison of $E_V$ between two theories needs a common zero. Let $V$ and $V'$ be the bulk averages of the electron's electrostatic potential energy in the two calculations. The premise of the alignment is that these averages mark the same absolute energy. Choosing $C=-V$ in the first calculation and $C=-V'$ in the second puts both zeros there. Band energies become $E_V-V$ and $E_V'-V'$, total energies gain $+qV$ and $+qV'$, and the VBM shift is

$$\Delta E_V=(E_V'-V')-(E_V-V).$$

From here on, all energies are aligned in this way.

## Problem 3: Move the band edges under a fixed level

**Task.** The corrected theory leaves $E(q)-E(q')$ unchanged on the common scale, but shifts the band edges by $\Delta E_V$ and $\Delta E_C$. Where is the level now?

**Solution.** The numerator of $A$ is unchanged, so $A'=A$. Subtracting the new VBM gives

$$\boxed{\varepsilon'(q/q')=A-(E_V+\Delta E_V)=\varepsilon(q/q')-\Delta E_V}$$

A VBM that moves down ($\Delta E_V<0$) leaves the level higher above it. The distance to the CBM changes by the other edge shift:

$$E_C'-A=(E_C-A)+\Delta E_C .$$

The two distances add up to the gap, whose change is $\Delta E_g=\Delta E_C-\Delta E_V$.

If the corrected theory also moves the level itself by $\Delta A$, the same subtraction gives $\varepsilon'=\varepsilon+\Delta A-\Delta E_V$. The height above the VBM is preserved when $\Delta A=\Delta E_V$, which is a different premise from a fixed absolute level.

## Problem 4: Formation energies at the VBM

**Task.** Find the change of $E_f$ at $E_F=0$. Is the premise of Problem 3 sufficient?

**Solution.** Fixed differences between charge states still allow a common offset $\delta$ in all $D_q$. With $D_q'=D_q+\delta$,

$$E_f'(q;E_F)-E_f(q;E_F)=\delta+q\,\Delta E_V$$

at equal height $E_F$ above the respective VBM. A second premise is therefore needed: the neutral formation energy is unchanged, so $\delta=0$. Then

$$\boxed{E_f'(q;0)=E_f(q;0)+q\,\Delta E_V}$$

The reservoir sits at the VBM, and the VBM has moved. If the Fermi level is instead held at the same absolute energy, its height above the new VBM is $E_F-\Delta E_V$. The two shifts cancel, and $E_f$ is unchanged.

For dilute defects in equilibrium at temperature $T$, the concentration is proportional to $\exp(-E_f/k_BT)$. Take the site density, degeneracy and vibrational factors to be the same in both theories. At equal $E_F$ above the VBM, the predicted concentration of charge state $q$ then changes by the factor

$$\frac{c_q'}{c_q}=\exp\!\left(-\frac{q\,\Delta E_V}{k_BT}\right).$$

## Problem 5: Carbon on the nitrogen site in GaN

**Task.** Apply the results to a model of C$_\text{N}$ with charge states $+1$, $0$ and $-1$. For this defect $n_\text{C}=+1$ and $n_\text{N}=-1$. The aligned energies are assumed to be $D_{+}=$ −1.6 eV, $D_0=$ 2.5 eV and $D_{-}=$ 6.9 eV, the same in both theories. The band data before alignment are:

| Quantity | Original theory | Corrected theory |
|---|---:|---:|
| VBM as calculated (assumed), eV | 6.0 | 5.6 |
| Average potential (assumed), eV | 2.0 | 2.3 |
| Band gap, eV | 1.8 (assumed) | 3.44 (compiled) |

The corrected gap is set to the compiled value for wurtzite GaN at 300 K (listed by Wing 2021). The band edges of the model do not depend on temperature.

**Step 1: align.** The aligned VBM is at 4.00 eV in the original theory and at 3.30 eV in the corrected one, so $\Delta E_V=$ -0.70 eV. The gap grows by 1.64 eV, which leaves $\Delta E_C=\Delta E_g+\Delta E_V=$ 0.94 eV.

**Step 2: shift the levels.** On the common scale, $A(+/0)=D_0-D_{+}=$ 4.10 eV and $A(0/-)=D_{-}-D_0=$ 4.40 eV. Subtracting each VBM gives the levels, and setting $E_F=0$ gives the formation energies:

| Quantity, eV | Original | Corrected | Change |
|---|---:|---:|---:|
| $\varepsilon(+/0)$ | 0.10 | 0.80 | 0.70 |
| $\varepsilon(0/-)$ | 0.40 | 1.10 | 0.70 |
| $E_f(+1;0)$ | 2.40 | 1.70 | -0.70 |
| $E_f(0;0)$ | 2.50 | 2.50 | 0 |
| $E_f(-1;0)$ | 2.90 | 3.60 | 0.70 |

Both levels rise by $-\Delta E_V$. The positive state becomes cheaper at the VBM, and the negative state becomes more expensive by the same amount.

**Step 3: read off the charge state.** Put the Fermi level 0.6 eV above the VBM. In the original theory it lies above $\varepsilon(0/-)$, so the model defect is negative. In the corrected theory it lies below $\varepsilon(+/0)$, so the defect is positive. At 1300 K and this same height of $E_F$, the predicted concentration of the positive state is multiplied by 517, and that of the negative state is divided by the same factor.

**Step 4: electron capture.** When the neutral defect captures an electron from the CBM and relaxes, the energy released is

$$D_0+E_C-D_{-}=E_g-\varepsilon(0/-).$$

It goes from 1.40 eV to 2.34 eV. The increase equals $\Delta E_C$, as Problem 3 requires.

**Step 5: check the alignment.** Without alignment, the two calculated VBM values differ by -0.40 eV. Using this number as $\Delta E_V$ would put $\varepsilon'(0/-)$ at 0.80 eV instead of 1.10 eV. The error of -0.30 eV is $-(V'-V)$, the difference between the two average potentials with its sign reversed.